## Part I. The phonon kernel and its 1s expectation value

Q. Take a Bethe–Salpeter calculation in which the screened interaction $W$ contains the electronic polarization alone. In a polar crystal the ions polarize too, and you say that their effect on a hydrogenic exciton has a closed form. Which equation do you start from, and what is held fixed?

A. I use Hartree atomic units, a crystal of volume $V$, zero temperature, zero exciton momentum and the Tamm–Dancoff form of the equation,

$$ (E_{ck} - E_{vk}) A_k + \sum_{k'} K_{kk'}(\Omega) A_{k'} = \Omega A_k . $$

There is one conduction and one valence band, $E_{ck} = E_g + k^2/2m_e$ and $E_{vk} = -k^2/2m_h$, with reduced mass $\mu$, $1/\mu = 1/m_e + 1/m_h$. The exciton is taken to be large compared with the unit cell, so that overlaps of periodic Bloch functions are set to one, the short-range exchange term is dropped and $W$ is needed at small wavevector. The electronic part of the kernel is then $K^{el}_{kk'} = -4\pi / (V \epsilon_\infty |k-k'|^2)$, treated as static, and the equation is the Wannier equation. Its ground state has binding energy $E_B = \mu / 2\epsilon_\infty^2$ and radius $a = \epsilon_\infty/\mu$. The energies $E_{ck}$ and $E_{vk}$ on the diagonal are held fixed throughout, and binding is measured from that fixed $E_g$ until I say otherwise.

Q. And the phonon part of $W$? I do not want a coupling constant handed to me.

A. It follows from the dielectric function of a crystal with one infrared-active, undamped, dispersionless mode of transverse frequency $\omega_T$,

$$ \epsilon(\nu) = \epsilon_\infty + (\epsilon_0 - \epsilon_\infty) \frac{\omega_T^2}{\omega_T^2 - \nu^2} = \frac{\epsilon_0 \omega_T^2 - \epsilon_\infty \nu^2}{\omega_T^2 - \nu^2} . $$

The second form comes from putting both terms over the common denominator, where the two terms $\epsilon_\infty \omega_T^2$ cancel. The numerator vanishes at the longitudinal frequency $\omega$, $\omega^2 = \omega_T^2 \epsilon_0/\epsilon_\infty$, and can be written $\epsilon_\infty (\omega^2 - \nu^2)$. Therefore

$$ \frac{1}{\epsilon(\nu)} - \frac{1}{\epsilon_\infty} = \frac{(\omega_T^2 - \nu^2) - (\omega^2 - \nu^2)}{\epsilon_\infty (\omega^2 - \nu^2)} = \frac{\omega_T^2 - \omega^2}{\epsilon_\infty (\omega^2 - \nu^2)} . $$

With $\eta = 1 - \epsilon_\infty/\epsilon_0$ we have $\omega_T^2 - \omega^2 = -\eta \omega^2$. Multiplying by the bare interaction $4\pi/Vq^2$ and splitting off a factor $2\omega$,

$$ W^{ph}(q,\nu) = |g_q|^2 \frac{2\omega}{\nu^2 - \omega^2} , \qquad |g_q|^2 = \frac{4\pi}{V q^2} \frac{\omega \eta}{2 \epsilon_\infty} . $$

This $g_q$ is the Fröhlich vertex. At $\nu = 0$ we get $W^{ph} = -2|g_q|^2/\omega = -(4\pi/Vq^2)(1/\epsilon_\infty - 1/\epsilon_0)$, which turns $1/\epsilon_\infty$ into $1/\epsilon_0$. For $\nu \gg \omega$ the term vanishes, because the ions cannot follow. In a zero-temperature theory the poles are placed by time ordering,

$$ D(\nu) = \frac{2\omega}{\nu^2 - \omega^2} \to \frac{1}{\nu - \omega + i0} - \frac{1}{\nu + \omega - i0} . $$

Q. So the screening depends on frequency. At which frequency does an exciton sample it?

A. At no single one. The interaction is carried from one particle to the other with a delay, and during the delay one particle has already scattered and the other has not. This can be derived from a Hamiltonian without diagrams. Let an electron at $r_e$ and a hole at $r_h$ couple to the mode through their charge,

$$ H = H_{eh} + \sum_q \omega\, b_q^\dagger b_q + \sum_q \left( g_q \rho_q b_q + g_q^* \rho_q^\dagger b_q^\dagger \right) , \qquad \rho_q = e^{iq \cdot r_e} - e^{iq \cdot r_h} . $$

The relative minus sign is the opposite charge of the two particles. That the coupling constant is the $g_q$ above can be checked with fixed charges. Completing the square in each mode lowers the energy by $|g_q|^2 |\rho_q|^2/\omega$, and $|\rho_q|^2 = 2 - 2\cos(q \cdot r)$ with $r = r_e - r_h$. The distance-dependent part of the energy is $+\sum_q (2|g_q|^2/\omega) \cos(q \cdot r)$, which is the product of the charges, $-1$, times the static $W^{ph}$ found above.

Now keep the states with no phonon, $\psi_0$, and with one phonon, $\psi_q$. At zero temperature the exciton starts in the first set, so a phonon must be emitted before it can be absorbed. With the emission operator $C_q = g_q^* \rho_q^\dagger$ the eigenvalue equations are

$$ (H_{eh} - \Omega) \psi_0 + \sum_q C_q^\dagger \psi_q = 0 , \qquad (H_{eh} + \omega - \Omega) \psi_q + C_q \psi_0 = 0 . $$

Solving the second for $\psi_q$ and inserting it into the first gives an energy-dependent operator in the zero-phonon space,

$$ H_{eff}(\Omega) = H_{eh} - \sum_q C_q^\dagger \, (H_{eh} + \omega - \Omega)^{-1} \, C_q . $$

The kernel of the Bethe–Salpeter equation at lowest order in $W$ corresponds to one further choice: inside the inverse, $H_{eh}$ is replaced by the free pair Hamiltonian $H_{free}$, with no electron–hole attraction while the phonon is in flight.

Q. Make that choice, then, and trace the matrix elements. I want to see the sign.

A. The pair state $|k\rangle$ has the electron at wavevector $k$ and the hole at $-k$. Since $C_q$ and $C_q^\dagger$ each hold an electron term and a hole term, there are four products.

The electron emits and the hole absorbs. Emission, amplitude $g_q^*$, takes $(k, -k)$ to $(k-q, -k)$. Absorption by the hole, amplitude $-g_q$, takes this to $(k-q, -k+q)$, the pair state $k' = k - q$. The intermediate energy is $E_{ck'} - E_{vk} + \omega$. The product of amplitudes is $-|g_q|^2$, and the minus sign in front of the sum in $H_{eff}$ makes the term positive.

The hole emits and the electron absorbs. Emission, amplitude $-g_q^*$, gives $(k, -k-q)$, and absorption, amplitude $g_q$, gives $(k+q, -k-q)$, so $k' = k+q$. The intermediate energy is $E_{ck} - E_{vk'} + \omega$, and the sign is again positive. Because $|g_q|$ is even in $q$, the two add to

$$ K^{ph}_{k'k}(\Omega) = |g_{k'-k}|^2 \left[ \frac{1}{E_{ck'} - E_{vk} + \omega - \Omega} + \frac{1}{E_{ck} - E_{vk'} + \omega - \Omega} \right] . $$

In the remaining two products the same particle emits and absorbs. They return to $|k\rangle$, the amplitudes multiply to $+|g_q|^2$, and they add to the diagonal

$$ \Sigma_k(\Omega) = -\sum_q |g_q|^2 \left[ \frac{1}{E_{c,k-q} - E_{vk} + \omega - \Omega} + \frac{1}{E_{ck} - E_{v,k+q} + \omega - \Omega} \right] . $$

These are the phonon self-energies of the electron and of the hole, evaluated off the energy shell. Holding the diagonal fixed means leaving them out. They are of the same order in $\eta$ as $K^{ph}$, and their omission will have to be examined. For a bound exciton $\Omega \lt E_g$, every denominator is at least $E_g - \Omega + \omega \gt 0$, so $K^{ph}$ is real, positive and free of poles. It is a repulsion that weakens the attraction $K^{el}$. A numerical elimination of the one-phonon block on a seven-site ring, built in position space with unequal hoppings and a dispersive mode, reproduces both expressions element by element.

Q. That is a Hamiltonian argument. Is it the same object as the frequency-dependent direct kernel of the Bethe–Salpeter equation with $W^{ph}$ inserted?

A. Yes. The dynamical direct kernel in the Tamm–Dancoff form is $K = -\tilde W$ with

$$ \tilde W_{k'k}(\Omega) = \frac{i}{2\pi} \int d\nu \, W(k'-k, \nu) \left[ \frac{1}{A_1 - \nu + i0} + \frac{1}{A_2 + \nu + i0} \right] , $$

where $A_1 = \Omega - E_{ck'} + E_{vk}$ and $A_2 = \Omega - E_{ck} + E_{vk'}$. Insert $W = |g|^2 D$. Each of the two terms of the integrand falls as $\nu^{-3}$, so the contour may be closed on either side for each term separately. In the first term the factor $1/(A_1 - \nu + i0)$ has its pole at $\nu = A_1 + i0$, above the axis. Closing below, clockwise, picks up the pole of $D$ at $\nu = \omega - i0$ with residue $+1$:

$$ \frac{i}{2\pi} (-2\pi i)(+1) \frac{1}{A_1 - \omega} = \frac{1}{A_1 - \omega} . $$

In the second term the pole at $\nu = -A_2 - i0$ is below the axis. Closing above, anticlockwise, picks up the pole of $D$ at $\nu = -\omega + i0$ with residue $-1$:

$$ \frac{i}{2\pi} (2\pi i)(-1) \frac{1}{A_2 - \omega} = \frac{1}{A_2 - \omega} . $$

Hence $K^{ph} = -|g|^2 [1/(A_1 - \omega) + 1/(A_2 - \omega)]$, and $-(A_1 - \omega) = E_{ck'} - E_{vk} + \omega - \Omega$, so this is the expression from the elimination. If $|A_1|$ and $|A_2|$ are small against $\omega$ it reduces to $2|g|^2/\omega = -W^{ph}(q, 0)$, full static screening. The residue results were tested by quadrature along the real axis at finite broadening. The answer to the earlier question is now visible: $\omega$ competes with the energy $-A$ by which the intermediate free pair lies above the exciton.

Q. The kernel depends on the eigenvalue it is supposed to shift. What does first order mean for such an equation?

A. It means first order in $\eta$ at fixed $\omega$, $\mu$ and $\epsilon_\infty$. Write the equation as $[H_0 + K^{ph}(\Omega)] A = \Omega A$, with $H_0 A^0 = \Omega_0 A^0$, $\Omega_0 = E_g - E_B$ and $A^0$ normalized. Projecting on $A^0$ and using that $H_0$ is Hermitian gives $(\Omega - \Omega_0) \langle A^0 | A \rangle = \langle A^0 | K^{ph}(\Omega) | A \rangle$. The kernel is proportional to $\eta$, and both $A - A^0$ and $\Omega - \Omega_0$ are of order $\eta$, so replacing $A$ by $A^0$ and $\Omega$ by $\Omega_0$ on the right costs terms of order $\eta^2$. The level rises by $\langle A^0 | K^{ph}(\Omega_0) | A^0 \rangle$, and with $E_g$ fixed the binding energy changes by

$$ \Delta E_B = -\sum_{kk'} A^0_{k'} K^{ph}_{k'k}(\Omega_0) A^0_k . $$

The 1s amplitudes are real, so no conjugate is written.

Q. Reduce that to something one can integrate. How many parameters survive?

A. Measure energies in $E_B$ and lengths in $a$. From the definitions, $1/(2\mu a^2) = \mu/2\epsilon_\infty^2 = E_B$ and $1/(\epsilon_\infty a) = \mu/\epsilon_\infty^2 = 2E_B$. The relative kinetic energy becomes $k^2$, and the screened Coulomb potential becomes $2/r$, with Fourier transform $8\pi/q^2$. Define

$$ x = \omega/E_B , \qquad b = \sqrt{1+x} , \qquad s = \mu/m_h , \qquad 1 - s = \mu/m_e . $$

The hole kinetic energy is $s k^2$ and the electron kinetic energy $(1-s) k^2$. The vertex is the screened Coulomb interaction times $\omega\eta/2$, so $|g_q|^2 = (\eta x/2)(8\pi/Vq^2)$. At $\Omega_0 = E_g - 1$ the first denominator is $(1-s)k'^2 + s k^2 + x + 1 = b^2 + s k^2 + (1-s) k'^2$, and the second is the same with $k$ and $k'$ exchanged.

The 1s function is $\psi = e^{-r}/\sqrt{\pi}$. Its transform follows from

$$ \int d^3r \, e^{-r} e^{-ik \cdot r} = \frac{4\pi}{k} \int_0^\infty r e^{-r} \sin(kr) \, dr = \frac{4\pi}{k} \, \mathrm{Im} \frac{1}{(1 - ik)^2} = \frac{8\pi}{(1+k^2)^2} , $$

where $1/(1-ik)^2 = (1+ik)^2/(1+k^2)^2$ has imaginary part $2k/(1+k^2)^2$. So $\phi(k) = 8\sqrt{\pi}/(1+k^2)^2$ and $A^0_k = \phi(k)/\sqrt{V}$. Each sum becomes $V \int d^3k/(2\pi)^3$, and the two factors $V$ cancel against $1/V$ from the amplitudes and $1/V$ from the vertex. The weight $\phi(k)\phi(k')/|k-k'|^2$ is symmetric in $k$ and $k'$, so renaming the variables makes the second time ordering equal to the first, and the factor $1/2$ of the vertex is cancelled. With $\Delta E_B = -\eta E_B F(s,x)$,

$$ F(s,x) = x \int \frac{d^3k}{(2\pi)^3} \frac{d^3k'}{(2\pi)^3} \, \frac{8\pi}{|k-k'|^2} \, \frac{\phi(k) \phi(k')}{b^2 + s k^2 + (1-s) k'^2} . $$

The angles enter through $|k-k'|^2 = k^2 + k'^2 - 2kk'c$, with $c$ the cosine between the vectors:

$$ \int_{-1}^{1} \frac{dc}{k^2 + k'^2 - 2kk'c} = \frac{1}{2kk'} \ln \frac{(k+k')^2}{(k-k')^2} = \frac{1}{kk'} L , \qquad L = \ln \left| \frac{k+k'}{k-k'} \right| . $$

The other three angles give $4\pi \cdot 2\pi$. The constants collect to $64\pi \cdot 8\pi \cdot 8\pi^2 / 64\pi^6 = 64/\pi^2$, and the measure $k^2 k'^2$ divided by $kk'$ leaves $kk'$:

$$ F(s,x) = \frac{64 x}{\pi^2} \int_0^\infty dk \int_0^\infty dk' \frac{k k' L}{(1+k^2)^2 (1+k'^2)^2 \, [b^2 + s k^2 + (1-s) k'^2]} . $$

Two parameters survive besides the prefactor $\eta$: the ratio $x$ and the mass fraction $s$.

Q. Then a function of $\omega/E_B$ alone cannot be the value of this integral. Where does $s$ go?

A. It is removed by a replacement: set $k' = k$ in the energy denominator, which neglects the phonon wavevector there while keeping it in the vertex and the wavefunction. The denominator becomes $b^2 + k^2$. This is the same as evaluating $F$ at $s = 1$, and, since renaming $k$ and $k'$ turns $s$ into $1-s$, at $s = 0$. The replacement therefore changes nothing when one carrier is infinitely heavy, and it is an approximation at any finite mass ratio. Call the result $f(x) = F(1,x) = F(0,x)$.

With the denominator free of $k'$, the $k'$ integral is the Wannier equation itself. From $\nabla^2 e^{-r} = e^{-r} - (2/r) e^{-r}$ we have $(-\nabla^2 + 1)\psi = (2/r)\psi$, and the transform of the product on the right is a convolution:

$$ (1 + k^2) \phi(k) = \int \frac{d^3k'}{(2\pi)^3} \frac{8\pi}{|k-k'|^2} \phi(k') . $$

Inserting this, with $\phi^2 = 64\pi/(1+k^2)^4$ and $64\pi \cdot 4\pi/8\pi^3 = 32/\pi$,

$$ f(x) = x \int \frac{d^3k}{(2\pi)^3} \phi(k)^2 \frac{1+k^2}{b^2+k^2} = \frac{32 x}{\pi} \int_0^\infty \frac{k^2 \, dk}{(1+k^2)^3 (b^2 + k^2)} . $$

Q. Finish it. I would like a road on which I can check every line.

A. Position space is shortest. The integral is a scalar product of $(1+k^2)\phi$, the transform of $(2/r)\psi$, with $\phi/(b^2+k^2)$, the transform of $(-\nabla^2 + b^2)^{-1}\psi$. For a spherical function, $\nabla^2$ acts on $r$ times the function as $d^2/dr^2$. Let $u = \sqrt{4\pi}\, r \psi = 2re^{-r}$, so that $\int u^2 dr = 1$, and let $w$ solve

$$ -w'' + b^2 w = 2 r e^{-r} , \qquad w(0) = 0 , \qquad w(\infty) = 0 . $$

Then $f = x \int_0^\infty (2/r) u w \, dr = 4x \int_0^\infty e^{-r} w \, dr$. Since $(re^{-r})'' = (r-2)e^{-r}$ and $b^2 - 1 = x$, the operator $-d^2/dr^2 + b^2$ takes $re^{-r}$ to $x r e^{-r} + 2e^{-r}$, takes $e^{-r}$ to $x e^{-r}$ and annihilates $e^{-br}$. The term $(2/x) r e^{-r}$ produces the wanted source plus an excess $(4/x)e^{-r}$; the term $-(4/x^2)e^{-r}$ cancels the excess; a multiple of $e^{-br}$ restores $w(0) = 0$:

$$ w = \frac{2}{x} r e^{-r} - \frac{4}{x^2} \left( e^{-r} - e^{-br} \right) . $$

The growing solution $e^{br}$ is excluded by the condition at infinity. With $\int r e^{-2r} dr = 1/4$, $\int e^{-2r} dr = 1/2$ and $\int e^{-(1+b)r} dr = 1/(1+b)$,

$$ f = 4x \left[ \frac{1}{2x} - \frac{4}{x^2} \left( \frac12 - \frac{1}{1+b} \right) \right] = 2 - \frac{16}{x} \cdot \frac{b-1}{2(1+b)} . $$

Using $x = (b-1)(b+1)$ to cancel $b - 1$,

$$ f(x) = 2 - \frac{8}{(1+b)^2} . $$

A second form follows from $(1+b)^2 - 4 = (b-1)(b+3)$ and $b - 1 = x/(1+b)$, which give $f = 2x(b+3)/(1+b)^3$. Restoring units with $xE_B = \omega$,

$$ \Delta E_B = -2\omega \left( 1 - \frac{\epsilon_\infty}{\epsilon_0} \right) \frac{\sqrt{1 + \omega/E_B} + 3}{\left( 1 + \sqrt{1 + \omega/E_B} \right)^3} . $$

This is the closed form asked for at the start. Direct quadrature of the momentum integral agrees with it at five values of $x$ from $0.01$ to $200$, and so does the double integral $F$ at $s = 0$ and $s = 1$ at three values of $x$.

## Part II. Summary of the result and open questions

Q. Summarize what is established and what is left open.

A. Energies are in units of $E_B = \mu/2\epsilon_\infty^2$ and lengths in $a = \epsilon_\infty/\mu$. The LO energy is $x = \omega/E_B$, $b = \sqrt{1+x}$, $\eta = 1 - \epsilon_\infty/\epsilon_0$ and $s = \mu/m_h$. The vertex is $|g_q|^2 = (\eta x/2)(8\pi/Vq^2)$, the Coulomb attraction is $-2/r$, and the 1s state is $\psi = e^{-r}/\sqrt{\pi}$, $u = 2re^{-r}$, with transform $\phi(k)$. The phonon-exchange kernel, with a free intermediate pair and a fixed diagonal, lowers the binding at first order in $\eta$ by $\eta F(s,x)$, where $F$ is $x$ times the integral of a positive symmetric weight over the denominator $\Delta = b^2 + sk^2 + (1-s)k'^2$. At $s = 0$ and $s = 1$,

$$ F = f(x) = x \left\langle \frac{1+k^2}{1+x+k^2} \right\rangle = 2 - \frac{8}{(1+b)^2} , $$

the average being taken over $\phi^2$.

With the diagonal held fixed and a free intermediate pair, the first-order phonon-exchange term lowers the 1s binding by $\eta E_B F(s,x)$, which has the closed form $\eta E_B f(x)$ when one carrier is infinitely heavy. What remains is to examine its limits, its accuracy at finite mass ratios and beyond first order, and the effect of the omitted self-energies and intermediate-state attraction.
